# Calibrating the phonon-confinement Raman line of a 3 nm silicon crystallite: a program that tests the result

```python
"""Raman line of a 3 nm silicon sphere in the phonon-confinement model.
Result under test: I(w) ~ integral d3q |C(q)|^2 / ((w-w(q))^2 + (G/2)^2),
whose shift depends more on the envelope W(r) than on the dispersion w(q).
C = Fourier transform of W, L = diameter, G = full natural width,
w0 = zone-centre phonon energy, a = lattice constant, D = curvature in
w = w0 - D q^2.  Energies in meV, lengths in nm, wavevectors in 1/nm.
A Born nearest-neighbour lattice (bond constants alpha, beta = r alpha)
supplies an atomistic comparison with the same zone-centre energy."""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq, minimize_scalar
from scipy.special import wofz

a, L, w0, G = 0.543, 3.0, 64.5, 0.4
edge_low, edge_high, born_ratio, temperature = 51.0, 57.0, 0.6, 300.0
hw = G / 2
q_zone = 2 * np.pi / a
per_cm = 1e-3 * const.e / (const.h * const.c * 100)   # meV to 1/cm
kappa = {"Richter Gauss": 2.0, "Campbell Gauss": 8 * np.pi**2}
names = ["Richter Gauss", "sphere sinc", "Campbell Gauss"]


def envelope(r, name, size):
    if name in kappa:
        return np.exp(-kappa[name] * r**2 / size**2)
    return np.where(r < size / 2, np.sinc(2 * r / size), 0.0)


def radial_weight(q, name, size):
    """q^2 |C(q)|^2 up to a constant factor."""
    if name in kappa:
        return q**2 * np.exp(-q**2 * size**2 / (2 * kappa[name]))
    k = 2 * np.pi / size
    # sin(q size/2)/(k-q) written without its removable singularity
    return (size / 2 * np.sinc((k - q) * size / (2 * np.pi)) / (k + q))**2


def cosine(q, edge):
    return np.sqrt(edge**2 + (w0**2 - edge**2) * np.cos(q * a / 4))


def spectrum(omega, freq, weight, half_width):
    weight = weight / weight.sum()
    return np.array([np.sum(weight * half_width /
                            ((x - freq)**2 + half_width**2)) for x in omega])


def measure(omega, y):
    """Peak shift, full width at half maximum, low/high half-width ratio."""
    i = int(np.argmax(y))
    off = 0.5 * (y[i-1] - y[i+1]) / (y[i-1] - 2 * y[i] + y[i+1])
    peak = omega[i] + off * (omega[1] - omega[0])
    half = y[i] / 2
    j = np.where(y[:i] < half)[0][-1]
    k = i + np.where(y[i:] < half)[0][0]
    low = np.interp(half, [y[j], y[j+1]], [omega[j], omega[j+1]])
    high = np.interp(half, [y[k], y[k-1]], [omega[k], omega[k-1]])
    return w0 - peak, high - low, (peak - low) / (high - peak)


omega = np.arange(45.0, 68.0, 0.02)
q = np.linspace(0, q_zone, 2001)
trap = np.ones_like(q)
trap[[0, -1]] = 0.5
D = (w0**2 - edge_low**2) * a**2 / (64 * w0)
D_flat = (w0**2 - edge_high**2) * a**2 / (64 * w0)
D_par = (w0 - edge_low) / q_zone**2
for edge, curvature in ((edge_low, D), (edge_high, D_flat)):
    assert abs((w0 - cosine(0.05, edge)) / 0.05**2 / curvature - 1) < 1e-3

print(f"diameter {L:.1f} nm, lattice constant {a:.3f} nm")
print(f"zone-centre energy {w0:.1f} meV = {w0*per_cm:.1f} cm^-1")
print(f"natural full width {G:.2f} meV; zone radius {q_zone:.2f} nm^-1")
print(f"zone-edge energies {edge_low:.1f} and {edge_high:.1f} meV")
print(f"curvature D: cosine {D:.4f}, parabola {D_par:.4f}, "
      f"flat cosine {D_flat:.4f} meV nm^2")

# Fourier transforms from the envelopes themselves
for name in names:
    r_max = L / 2 if name == "sphere sinc" else 6 * L
    if name == "Campbell Gauss":
        r_max = L
    numeric = []
    for qt in (0.4, 1.1, 1.7):
        numeric.append(quad(lambda r: r * float(envelope(r, name, L))
                            * np.sin(qt * r), 0, r_max, limit=400,
                            epsabs=1e-12)[0]**2)
    formula = radial_weight(np.array([0.4, 1.1, 1.7]), name, L)
    numeric = np.array(numeric)
    assert np.allclose(numeric / numeric[0], formula / formula[0], rtol=1e-5)

# second moments; the sinc tail beyond the last q costs about 3e-4
q_long = np.linspace(0, 1400, 200001)
moment = {}
for name in names:
    g = radial_weight(q_long, name, L)
    moment[name] = np.sum(g * q_long**2) / np.sum(g)
    outside = np.sum(g[q_long > q_zone]) / np.sum(g)
    print(f"{name}: W(L/2) {float(envelope(L/2, name, L)):.2e}, "
          f"rms q {np.sqrt(moment[name]):.3f} nm^-1, "
          f"weight beyond zone {outside:.1e}")
for name in kappa:
    assert abs(moment[name] * L**2 / (3 * kappa[name]) - 1) < 1e-5
n_r = 1000
h = (L / 2) / (n_r + 1)
k2_box = eigh_tridiagonal(np.full(n_r, 2 / h**2), np.full(n_r - 1, -1 / h**2),
                          eigvals_only=True, select="i",
                          select_range=(0, 0))[0]
assert abs(moment["sphere sinc"] / k2_box - 1) < 2e-3
print(f"lowest sphere eigenvalue k^2 {k2_box:.3f} nm^-2, "
      f"its shift D k^2 {D*k2_box:.3f} meV")

# closed form of the broadened line for a parabola and a Gaussian
b = L**2 / (2 * kappa["Campbell Gauss"])
q_far = np.linspace(0, 30, 6001)
probe = np.linspace(w0 - 6, w0 + 2, 41)
line = spectrum(probe, w0 - D * q_far**2,
                radial_weight(q_far, "Campbell Gauss", L), hw)
z = np.sqrt((probe - w0 - 1j * hw) / D)
closed = (0.5 * np.sqrt(np.pi / b)
          - np.pi * z / 2 * wofz(1j * z * np.sqrt(b))).imag
closed /= D * np.sqrt(np.pi) / (4 * b**1.5)
assert np.allclose(line, closed, rtol=1e-5)

# narrow-line laws for a parabola: small remaining width shifts peaks slightly
q_fine = np.linspace(0, q_zone, 10001)
fine = np.arange(w0 - 6, w0 + 0.2, 0.004)
narrow = {}
for name in ("sphere sinc", "Campbell Gauss"):
    narrow[name] = measure(fine, spectrum(fine, w0 - D * q_fine**2,
                           radial_weight(q_fine, name, L), 0.003))
law = kappa["Campbell Gauss"] * D / L**2
half_eq = lambda t: np.sqrt(t) * np.exp(-t) - 0.5 * np.sqrt(0.5 / np.e)
width_ratio = 2 * (brentq(half_eq, 0.5, 6) - brentq(half_eq, 1e-6, 0.5))
assert abs(narrow["Campbell Gauss"][0] / law - 1) < 0.02
assert abs(narrow["Campbell Gauss"][1] / (width_ratio * law) - 1) < 0.02
best = minimize_scalar(lambda y: -np.sin(y)**2 / (y * (np.pi**2 - y**2)**2),
                       bounds=(1.0, 2.8), method="bounded").x
sinc_ratio = (best / np.pi)**2
assert abs(narrow["sphere sinc"][0] / (sinc_ratio * D * k2_box) - 1) < 0.04
print(f"narrow-line Campbell peak shift {law:.3f} meV, "
      f"mean shift {D*moment['Campbell Gauss']:.3f} meV")
print(f"narrow-line width/peak-shift, Gaussian: {width_ratio:.3f}")
print(f"narrow-line peak/mean shift, sinc: {sinc_ratio:.3f}")

# main table
branches = {"cosine": cosine(q, edge_low), "parabola": w0 - D_par * q**2,
            "flat cosine": cosine(q, edge_high)}
table = {}
print("envelope / dispersion: shift meV, full width meV, low/high half-width")
for name in names:
    for label, freq in branches.items():
        table[name, label] = measure(omega, spectrum(
            omega, freq, trap * radial_weight(q, name, L), hw))
        s, f, asym = table[name, label]
        print(f"  {name} / {label}: {s:.3f}, {f:.3f}, {asym:.2f}")
by_weight = [table[n, "cosine"][0] for n in names]
by_branch = [table["Campbell Gauss", d][0] for d in branches]
spread_w = max(by_weight) / min(by_weight)
spread_d = max(by_branch) / min(by_branch)
assert spread_w > 2 * spread_d
print(f"largest/smallest shift: over envelopes {spread_w:.1f}, "
      f"over dispersions {spread_d:.2f}")
print("cosine shifts in cm^-1: " + ", ".join(
    f"{n} {table[n, 'cosine'][0]*per_cm:.2f}" for n in names))

# Born lattice: four bonds from sublattice A to sublattice B
bonds = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]])
tensors = np.array([w0**2 / 8 * ((1 - born_ratio) * np.eye(3)
                    + born_ratio * np.outer(t, t)) for t in bonds])


def optical(qvec):
    phase = np.exp(1j * qvec @ (bonds.T * a / 4))
    K = np.einsum("nb,bij->nij", phase, tensors)
    H = np.zeros((len(qvec), 6, 6), complex)
    H[:, range(6), range(6)] = w0**2 / 2
    H[:, :3, 3:] = -K
    H[:, 3:, :3] = -np.conj(np.swapaxes(K, 1, 2))
    return np.sqrt(np.linalg.eigvalsh(H)[:, 3:])


theta = 5.0 * a / 4
to = w0 * np.sqrt((1 + np.sqrt(np.cos(theta)**2
                   + born_ratio**2 * np.sin(theta)**2)) / 2)
lo = w0 * np.sqrt((1 + np.cos(theta)) / 2)
assert np.allclose(optical(np.array([[5.0, 0, 0]]))[0], [lo, to, to])
D_mean = w0 * a**2 / 128 * (1 - 2 * born_ratio**2 / 3)
small = 0.1 * np.array([[0.48, 0.6, 0.64]])
assert abs(np.mean(w0 - optical(small)) / 0.01 / D_mean - 1) < 5e-3
x_edge = optical(np.array([[q_zone, 0, 0]]))[0]
print(f"Born lattice, beta/alpha {born_ratio:.1f}: mean D {D_mean:.4f} "
      f"meV nm^2, X edge LO {x_edge[0]:.1f}, TO {x_edge[2]:.1f} meV")

nodes, gl = np.polynomial.legendre.leggauss(8)
ct = (nodes + 1) / 2
phi = (np.arange(8) + 0.5) * np.pi / 16
st = np.sqrt(1 - ct**2)
dirs = np.array([[s * np.cos(p), s * np.sin(p), c]
                 for c, s in zip(ct, st) for p in phi])
w_dir = np.repeat(gl, 8)
q_rad = (np.arange(400) + 0.5) * q_zone / 400
freq3 = optical((q_rad[:, None, None] * dirs).reshape(-1, 3))
for name in names:
    w3 = radial_weight(q_rad, name, L)[:, None] * w_dir
    w3 = np.repeat(w3.reshape(-1, 1), 3, axis=1)
    s, f, _ = measure(omega, spectrum(omega, freq3.ravel(), w3.ravel(), hw))
    print(f"  three-branch lattice, {name}: shift {s:.3f}, width {f:.3f} meV")

# atomistic sphere; integer coordinates in units of a/4
limit = L / 2 / (a / 4)
span = range(-14, 15, 2)
sites = {}
for i in span:
    for j in span:
        for k in span:
            if (i + j + k) % 4 == 0:
                for shift, sign in ((0, 1), (1, -1)):
                    p = (i + shift, j + shift, k + shift)
                    if sum(c * c for c in p) <= limit**2:
                        sites[p] = sign


def neighbours(p, sign):
    return [tuple(int(v) for v in np.array(p) + sign * t) for t in bonds]


while True:   # remove atoms held by fewer than two bonds
    loose = [p for p, s in sites.items()
             if sum(n in sites for n in neighbours(p, s)) < 2]
    if not loose:
        break
    for p in loose:
        del sites[p]
index = {p: n for n, p in enumerate(sites)}
n_atoms = len(sites)
clamped = np.eye(3 * n_atoms) * w0**2 / 2
free = np.zeros_like(clamped)
for p, s in sites.items():
    m = 3 * index[p]
    for nb, tensor in zip(neighbours(p, s), tensors):
        if nb in index:
            n = 3 * index[nb]
            clamped[m:m+3, n:n+3] = -tensor
            free[m:m+3, n:n+3] = -tensor
            free[m:m+3, m:m+3] += tensor
signs = np.array(list(sites.values()), float)
radius = np.linalg.norm(np.array(list(sites)), axis=1) * a / 4
packet = np.zeros(3 * n_atoms)
packet[::3] = signs * envelope(radius, "sphere sinc", L)
loss = 1 - packet @ clamped @ packet / (packet @ packet) / w0**2
loss_formula = a**2 * k2_box / 64
# the kink of the envelope at the surface costs a few percent on a lattice
assert abs(loss / loss_formula - 1) < 0.10
print(f"cluster atoms {n_atoms}; packet loss of w^2: lattice {loss:.5f}, "
      f"continuum {loss_formula:.5f}")
uniform = np.zeros(3 * n_atoms)
uniform[::3] = signs / np.sqrt(n_atoms)
cluster = {}
for label, matrix in (("clamped", clamped), ("free", free)):
    values, vectors = np.linalg.eigh(matrix)
    assert values[0] > -1e-6 * w0**2 and values[-1] < w0**2 * (1 + 1e-10)
    freq = np.sqrt(np.clip(values, 0, None))
    strength = (uniform @ vectors)**2
    s, f, _ = measure(omega, spectrum(omega, freq, strength, hw))
    share = strength[abs(freq - (w0 - s)) < hw].sum()
    cluster[label] = s
    print(f"  {label} cluster: shift {s:.3f} meV = {s*per_cm:.2f} cm^-1, "
          f"width {f:.3f} meV, share in main line {share:.2f}")
    assert (table["Richter Gauss", "cosine"][0] < s
            < table["Campbell Gauss", "cosine"][0])
print(f"sphere estimate with lattice mean D: {D_mean*k2_box:.3f} meV")


def model_shift(size, name):
    return measure(omega, spectrum(omega, branches["cosine"],
                   trap * radial_weight(q, name, size), hw))[0]


for name in names:
    size = brentq(lambda d: model_shift(d, name) - cluster["clamped"],
                  0.4, 10.0, xtol=1e-3)
    print(f"  diameter inferred from clamped shift, {name}: {size:.2f} nm")

# sizes of neglected effects, Campbell Gaussian with cosine branch
base = table["Campbell Gauss", "cosine"][0]
kT = const.k * temperature / const.e * 1e3
w_c = trap * radial_weight(q, "Campbell Gauss", L)
f_c = branches["cosine"]
thermal = w_c / (f_c * (1 - np.exp(-f_c / kT)))
ds = measure(omega, spectrum(omega, f_c, thermal, hw))[0] - base
print(f"change of shift, thermal factor at {temperature:.0f} K: {ds:+.4f} meV")
sigma = 0.15
mix = np.zeros_like(omega)
for u in np.linspace(-3, 3, 25):
    size = L * np.exp(sigma * u)
    mix += np.exp(-u**2 / 2) * size**3 * spectrum(
        omega, f_c, trap * radial_weight(q, "Campbell Gauss", size), hw)
s, f, _ = measure(omega, mix)
print(f"change of shift, log-normal size spread {sigma:.2f}: {s-base:+.3f} meV"
      f", width then {f:.3f} meV")
index_n, laser = 4.1, 532.0
q_light = 4 * np.pi * index_n / laser
print(f"backscattering wavevector {q_light:.3f} nm^-1 (rough index {index_n}, "
      f"{laser:.0f} nm light): D q^2 {D*q_light**2:.4f} meV")
slope, heating = 0.0027, 50.0
print(f"heating by {heating:.0f} K at rough {slope} meV/K: "
      f"{slope*heating:.3f} meV")
gruneisen, strain = 1.0, 1e-3
print(f"isotropic tensile strain {strain:.1e}, rough Gruneisen {gruneisen}: "
      f"{3*gruneisen*strain*w0:.3f} meV")
print("finished without a failed check")
```

It prints:

```
diameter 3.0 nm, lattice constant 0.543 nm
zone-centre energy 64.5 meV = 520.2 cm^-1
natural full width 0.40 meV; zone radius 11.57 nm^-1
zone-edge energies 51.0 and 57.0 meV
curvature D: cosine 0.1114, parabola 0.1008, flat cosine 0.0651 meV nm^2
Richter Gauss: W(L/2) 6.07e-01, rms q 0.816 nm^-1, weight beyond zone 2.4e-130
sphere sinc: W(L/2) 0.00e+00, rms q 2.094 nm^-1, weight beyond zone 4.1e-04
Campbell Gauss: W(L/2) 2.68e-09, rms q 5.130 nm^-1, weight beyond zone 1.6e-03
lowest sphere eigenvalue k^2 4.386 nm^-2, its shift D k^2 0.489 meV
narrow-line Campbell peak shift 0.977 meV, mean shift 2.931 meV
narrow-line width/peak-shift, Gaussian: 3.591
narrow-line peak/mean shift, sinc: 0.369
envelope / dispersion: shift meV, full width meV, low/high half-width
  Richter Gauss / cosine: 0.066, 0.442, 1.07
  Richter Gauss / parabola: 0.060, 0.436, 1.06
  Richter Gauss / flat cosine: 0.041, 0.417, 1.02
  sphere sinc / cosine: 0.288, 0.877, 1.63
  sphere sinc / parabola: 0.267, 0.825, 1.58
  sphere sinc / flat cosine: 0.191, 0.642, 1.36
  Campbell Gauss / cosine: 1.161, 3.780, 2.62
  Campbell Gauss / parabola: 1.051, 3.455, 2.64
  Campbell Gauss / flat cosine: 0.741, 2.330, 2.39
largest/smallest shift: over envelopes 17.7, over dispersions 1.57
cosine shifts in cm^-1: Richter Gauss 0.53, sphere sinc 2.32, Campbell Gauss 9.37
Born lattice, beta/alpha 0.6: mean D 0.1129 meV nm^2, X edge LO 45.6, TO 57.7 meV
  three-branch lattice, Richter Gauss: shift 0.061, width 0.448 meV
  three-branch lattice, sphere sinc: shift 0.242, width 0.804 meV
  three-branch lattice, Campbell Gauss: shift 0.969, width 3.093 meV
cluster atoms 705; packet loss of w^2: lattice 0.01914, continuum 0.02021
  clamped cluster: shift 0.443 meV = 3.57 cm^-1, width 0.413 meV, share in main line 0.65
  free cluster: shift 0.493 meV = 3.98 cm^-1, width 0.410 meV, share in main line 0.56
sphere estimate with lattice mean D: 0.495 meV
  diameter inferred from clamped shift, Richter Gauss: 0.86 nm
  diameter inferred from clamped shift, sphere sinc: 2.27 nm
  diameter inferred from clamped shift, Campbell Gauss: 5.39 nm
change of shift, thermal factor at 300 K: +0.0401 meV
change of shift, log-normal size spread 0.15: -0.224 meV, width then 3.195 meV
backscattering wavevector 0.097 nm^-1 (rough index 4.1, 532 nm light): D q^2 0.0010 meV
heating by 50 K at rough 0.0027 meV/K: 0.135 meV
isotropic tensile strain 1.0e-03, rough Gruneisen 1.0: 0.194 meV
finished without a failed check
```
